# The Third-Derivative Law of Low-Field Electroreflectance and Its Range: verification in Python

```python
"""
Low-field electroreflectance: result under test
    change of eps = (hbar theta)^3 / (12 E^2) * d^3/dE^3 [E^2 eps(E, zero field)]
    (hbar theta)^3 = e^2 hbar^2 F^2 / (2 mu)
E: photon energy, F: static field, mu: reduced mass along F, eps: interband
dielectric function of one critical point with Lorentzian broadening Gamma.
kappa = gap - E - i Gamma.  For a three-dimensional minimum
    E^2 eps = constant - B sqrt(kappa).
Scaled tests use Gamma = 1 and hbar^2/(2 mu) = 1, energies from the gap.
The SI example is evaluated in eV and nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal

mp.mp.dps = 30


def grid_parts(field, kinetic, well, half, step):
    count = 2 * int(round(half / step)) + 1
    z = (np.arange(count) - count // 2) * step
    diagonal = 2 * kinetic / step**2 + field * z - well * np.exp(-z**2)
    return diagonal, -kinetic / step**2


def grid_resolvent(energy, field, kinetic=1.0, well=0.0, half=40.0, step=0.02):
    """<z=0|(H - energy)^-1|z=0>, H = -kinetic d2/dz2 + field z - well exp(-z^2)."""
    diagonal, off = grid_parts(field, kinetic, well, half, step)
    bands = np.full((3, diagonal.size), off, dtype=complex)
    bands[1] = diagonal - energy
    source = np.zeros(diagonal.size, dtype=complex)
    source[diagonal.size // 2] = 1 / step
    return solve_banded((1, 1), bands, source)[diagonal.size // 2]


def change_over_law(energy, field, kinetic=1.0, well=0.0):
    """Field-induced change on the grid divided by the third-derivative law."""
    def zero_field(x):
        return grid_resolvent(x, 0.0, kinetic, well)
    d = 0.02
    third = (zero_field(energy + 2*d) - 2*zero_field(energy + d)
             + 2*zero_field(energy - d) - zero_field(energy - 2*d)) / (2*d**3)
    change = grid_resolvent(energy, field, kinetic, well) - zero_field(energy)
    return change / (kinetic * field**2 / 12 * third)


def airy_change(kappa, theta):
    """All-field change of E^2 eps, divided by B.

    The solution Bi + i Ai is written as a rotated Ai, free of cancellation.
    """
    kappa, theta = mp.mpc(kappa), mp.mpf(theta)
    xi = kappa / theta
    turn = mp.expjpi(mp.mpf(2) / 3)
    scale = 2 * mp.expjpi(mp.mpf(1) / 6)
    a, da = mp.airyai(xi), mp.airyai(xi, derivative=1)
    c = scale * mp.airyai(xi * turn)
    dc = scale * turn * mp.airyai(xi * turn, derivative=1)
    return complex(mp.sqrt(theta) * (mp.pi * (da*dc - xi*a*c) + mp.sqrt(xi)))


def law_change(kappa, theta):
    """Low-field change of E^2 eps, divided by B."""
    return theta**3 / 32 * complex(kappa)**(-2.5)


# Law against the resolvent of the pair Hamiltonian, both signs of the mass
worst = 0.0
for kinetic in (1.0, -1.0):
    for detuning in (-1.0, 0.0, 0.7):
        ratio = change_over_law(detuning + 1j, 0.02, kinetic)
        worst = max(worst, abs(ratio - 1))
assert worst < 6e-3  # finite field and finite energy step
print(f"free pair, grid: largest |change/law - 1| = {worst:.1e}")

# A pair bound by a short-range well does not obey the law
diag, off = grid_parts(0.0, 1.0, 20.0, 40.0, 0.02)
level = eigh_tridiagonal(diag, np.full(diag.size - 1, off), eigvals_only=True,
                         select='i', select_range=(0, 0))[0]
bound_ratio = abs(change_over_law(level + 1j, 0.02, well=20.0))
assert level < -5 and bound_ratio < 0.1
print(f"bound pair: level = {level:.2f} Gamma (well depth 20 Gamma)")
print(f"bound pair at resonance: |change/law| = {bound_ratio:.3f}")

# Airy solution against grid solutions integrated over transverse energy
nodes, weights = np.polynomial.legendre.leggauss(60)
x = (nodes + 1) / 2
transverse = x / (1 - x)
jacobian = weights / 2 / (1 - x)**2
for detuning in (-0.5, 1.0):
    total = 0j
    for e_perp, weight in zip(transverse, jacobian):
        w = detuning - e_perp + 1j
        total += weight * (grid_resolvent(w, 1.0, half=60.0)
                           - grid_resolvent(w, 0.0, half=60.0))
    reference = airy_change(-detuning - 1j, 1.0)
    assert abs(total / reference - 1) < 3e-3  # grid spacing error

# Airy solution against the time integral with the cubic phase
for detuning, theta in ((-1.0, 1.0), (0.0, 1.0), (1.5, 1.0), (4.0, 0.1)):
    def integrand(t, u=detuning, th=theta):
        return (t**-1.5 * np.exp((1j*u - 1)*t) * np.expm1(-1j*(th*t)**3/12)
                * np.exp(-0.25j*np.pi) / (2*np.sqrt(np.pi)))
    options = dict(limit=1000, epsabs=1e-14, epsrel=1e-10)
    value = (quad(lambda t: integrand(t).real, 0, 40, **options)[0]
             + 1j*quad(lambda t: integrand(t).imag, 0, 40, **options)[0])
    assert abs(value / airy_change(-detuning - 1j, theta) - 1) < 1e-6

# Error bound at all energies, and leading error at the gap
for theta in (0.1, 0.3, 0.6, 1.0, 2.0):
    bound = 105/64 * theta**3 * theta**3 / 32
    for detuning in np.linspace(-4, 4, 17):
        kappa = -detuning - 1j
        error = abs(airy_change(kappa, theta) - law_change(kappa, theta))
        assert error <= bound * (1 + 1e-9)
gap_error = abs(airy_change(-1j, 0.1) / law_change(-1j, 0.1) - 1)
assert abs(gap_error / (105/64 * 0.1**3) - 1) < 0.02
print(f"hbar theta = 0.1 Gamma, at gap: relative error = {gap_error:.3e}")

# Worked example for free pairs, resonant term only.  Electron-hole attraction,
# left out here, would change the response severalfold for these parameters.
gap, gamma, mass_ratio = 0.8, 0.020, 0.05
matrix_energy, index, field_si = 10.0, 3.5, 5e5
mu = mass_ratio * sc.m_e
h2 = sc.hbar**2 / (2*mu) / sc.e * 1e18          # eV nm^2
p_squared = sc.m_e * matrix_energy * sc.e / 2
coupling = (sc.e**2 * sc.hbar**2 * p_squared
            / (sc.epsilon_0 * sc.m_e**2)) / sc.e**3 * 1e27   # eV^3 nm^3
B = coupling * h2**-1.5 / (2*np.pi)              # eV^(3/2)

# Zero-field spectrum against its k integral, relative to a reference energy
kappa_a, kappa_b = -0.02 - 1j*gamma, 0.1 - 1j*gamma


def k_integrand(k):
    return (2*coupling * k**2 / (2*np.pi**2)
            * (1/(h2*k**2 + kappa_a) - 1/(h2*k**2 + kappa_b)))


k_sum = 0j
for low, high in ((0, 1), (1, np.inf)):
    k_sum += quad(lambda k: k_integrand(k).real, low, high, limit=400)[0]
    k_sum += 1j*quad(lambda k: k_integrand(k).imag, low, high, limit=400)[0]
assert abs(k_sum / (-B*(np.sqrt(kappa_a) - np.sqrt(kappa_b))) - 1) < 1e-6


def theta_ev(field):
    return ((sc.e*field*sc.hbar)**2 / (2*mu))**(1/3) / sc.e


def weighted_spectrum(energy):
    return -B * mp.sqrt(gap - energy - 1j*gamma)


def law_eps(energy, field):
    third = complex(mp.diff(weighted_spectrum, mp.mpf(energy), 3))
    prefactor = (sc.e*sc.hbar*field)**2 / (24*mu) / sc.e**3   # eV^3
    return prefactor * third / energy**2


def full_eps(energy, field):
    kappa = gap - energy - 1j*gamma
    return B * airy_change(kappa, theta_ev(field)) / energy**2


theta0 = theta_ev(field_si)
print(f"gap = {gap} eV, Gamma = {gamma*1e3:.0f} meV, mu = {mass_ratio} m0")
print(f"2|p|^2/m0 = {matrix_energy} eV, index = {index}, F = {field_si:.1e} V/m")
print(f"hbar^2/(2 mu) = {h2:.4f} eV nm^2")
print(f"K = {coupling:.4f} eV^3 nm^3")
print(f"B = {B:.4f} eV^(3/2)")
print(f"(hbar theta)^3 = {theta0**3:.4e} eV^3")
print(f"hbar theta = {theta0*1e3:.3f} meV")
print(f"hbar theta/Gamma = {theta0/gamma:.4f}")
print(f"error bound, share of peak law = {105/64*(theta0/gamma)**3:.4f}")

print("E-gap (meV): law Re, Im; all-field Re, Im of change (1e-4)")
peak = B * theta0**3 / 32 * gamma**-2.5
for shift in (-0.04, -0.02, 0.0, 0.02, 0.04):
    energy = gap + shift
    law, full = law_eps(energy, field_si), full_eps(energy, field_si)
    closed = B * law_change(-shift - 1j*gamma, theta0) / energy**2
    assert abs(law / closed - 1) < 1e-6
    assert abs(law - full)*energy**2 <= 105/64*(theta0/gamma)**3*peak
    print(f"  {shift*1e3:+.0f}: {law.real*1e4:+.4f}, {law.imag*1e4:+.4f}; "
          f"{full.real*1e4:+.4f}, {full.imag*1e4:+.4f}")

energy = gap - 0.02
wave_number = energy * sc.e / (sc.hbar * sc.c)
change = law_eps(energy, field_si)
eps_imag = complex(weighted_spectrum(energy)).imag / energy**2
print(f"at {energy:.2f} eV: zero-field Im eps = {eps_imag:.4f}")
print(f"  zero-field absorption = {wave_number*eps_imag/index/100:.1f} 1/cm")
print(f"  law: absorption change = {wave_number*change.imag/index/100:.3f} 1/cm")
print(f"  law: index change (Im eps neglected) = {change.real/(2*index):.3e}")

print("at gap, F (V/m): hbar theta (meV), |law|, |all-field|, |all/law-1|")
for field in (2.5e5, 5e5, 1e6, 2e6, 1e7):
    law, full = law_eps(gap, field), full_eps(gap, field)
    print(f"  {field:.1e}: {theta_ev(field)*1e3:.2f}, {abs(law):.3e}, "
          f"{abs(full):.3e}, {abs(full/law - 1):.4f}")

# Size of two neglected pieces at the gap
plain_third = complex(mp.diff(lambda y: weighted_spectrum(y)/y**2, mp.mpf(gap), 3))
plain = theta0**3 / 12 * plain_third
plain_error = abs(plain / law_eps(gap, field_si) - 1)
assert 0.5 < plain_error / (4*gamma/gap) < 1.5
nonresonant = abs(airy_change(2*gap + 1j*gamma, theta0)
                  / airy_change(-1j*gamma, theta0))
print(f"E^2 weight dropped (singular part only): error = {plain_error:.4f}")
print(f"estimate 4 Gamma/gap = {4*gamma/gap:.4f}")
print(f"nonresonant/resonant change at gap = {nonresonant:.2e}")
print("done: every assertion held")
```

Running it gives:

```
free pair, grid: largest |change/law - 1| = 2.1e-03
bound pair: level = -15.91 Gamma (well depth 20 Gamma)
bound pair at resonance: |change/law| = 0.036
hbar theta = 0.1 Gamma, at gap: relative error = 1.640e-03
gap = 0.8 eV, Gamma = 20 meV, mu = 0.05 m0
2|p|^2/m0 = 10.0 eV, index = 3.5, F = 5.0e+05 V/m
hbar^2/(2 mu) = 0.7620 eV nm^2
K = 6.8942 eV^3 nm^3
B = 1.6496 eV^(3/2)
(hbar theta)^3 = 1.9050e-07 eV^3
hbar theta = 5.754 meV
hbar theta/Gamma = 0.2877
error bound, share of peak law = 0.0391
E-gap (meV): law Re, Im; all-field Re, Im of change (1e-4)
  -40: +0.1609, +0.3684; +0.1597, +0.3692
  -20: -0.4591, +1.1084; -0.4646, +1.0935
  +0: -1.9180, -1.9180; -1.9780, -1.8357
  +20: +1.0029, -0.4154; +1.0168, -0.4087
  +40: +0.3016, +0.1317; +0.3009, +0.1326
at 0.78 eV: zero-field Im eps = 0.1745
  zero-field absorption = 1970.8 1/cm
  law: absorption change = 1.252 1/cm
  law: index change (Im eps neglected) = -6.559e-06
at gap, F (V/m): hbar theta (meV), |law|, |all-field|, |all/law-1|
  2.5e+05: 3.62, 6.781e-05, 6.779e-05, 0.0097
  5.0e+05: 5.75, 2.712e-04, 2.699e-04, 0.0376
  1.0e+06: 9.13, 1.085e-03, 1.039e-03, 0.1241
  2.0e+06: 14.50, 4.340e-03, 3.590e-03, 0.3032
  1.0e+07: 42.40, 1.085e-01, 3.222e-02, 0.7979
E^2 weight dropped (singular part only): error = 0.1021
estimate 4 Gamma/gap = 0.1000
nonresonant/resonant change at gap = 1.76e-05
done: every assertion held
```
